# The leptonic structure function of a real photon

A virtual photon of momentum \(q\) probes a real, unpolarized photon of momentum \(k\). To lowest order in \(\alpha\) the target is resolved into a lepton \(p\) and an antilepton \(p'\), each of mass \(m\) and unit charge:
\[
\gamma^*(q)+\gamma(k)\to \ell^-(p)+\ell^+(p').
\]
Units are \(\hbar=c=1\), the metric is \((+,-,-,-)\), and \(e^2=4\pi\alpha\). Define
\[
Q^2=-q^2>0,\qquad x=\frac{Q^2}{2k\cdot q},\qquad W^2=(k+q)^2 .
\]
Since \(k^2=0\), \(W^2=2k\cdot q-Q^2=Q^2(1-x)/x\). Let \(A^\mu\) be the amplitude with the probe's charge and polarization vector removed, and
\[
W^{\mu\nu}=\frac1{4\pi}\,\frac12\sum_{\rm pol,\,spins}\int d\Phi_2\,A^\mu A^{\nu*}
=\Big(-g^{\mu\nu}+\frac{q^\mu q^\nu}{q^2}\Big)F_1+\frac{\hat k^\mu\hat k^\nu}{k\cdot q}F_2,
\]
with \(\hat k=k-q\,(k\cdot q)/q^2\). The two-body phase space \(d\Phi_2\) includes \((2\pi)^4\delta^4(k+q-p-p')\).

## (a) The cut

**Question.** Relate \(W^{\mu\nu}\) to forward light-by-light scattering. How many orderings of the four photons on the lepton loop contribute?

**Answer.** Let \(M^{\mu\nu}\) be the forward amplitude for \(\gamma^*\gamma\to\gamma^*\gamma\), averaged over target polarization, with the probe's charges removed. Unitarity says that twice its absorptive part is the sum over real intermediate states of amplitude times conjugate amplitude. For the lepton pair,
\[
2\,\mathrm{Im}\,M^{\mu\nu}=\frac12\sum\int d\Phi_2\,A^\mu A^{\nu*}
\quad\Rightarrow\quad W^{\mu\nu}=\frac{1}{2\pi}\mathrm{Im}\,M^{\mu\nu}.
\]
The cut puts two loop propagators on shell and separates the incoming photons from the outgoing ones.

Fix \(q\) on the oriented loop. The other three photons can be placed in \(3!=6\) ways. The cut exists if \(k\) is next to \(q\). It is opposite \(q\) in two orderings, so four contribute. They correspond to the two squares and two interference terms of the two diagrams for \(A^\mu\).

## (b) Projection

**Question.** Express \(F_2\) and \(F_L=F_2-2xF_1\) through contractions of \(W^{\mu\nu}\), and check the normalization on a massless point fermion.

**Answer.** From \(k^2=0\) and \(k\cdot q=Q^2/2x\),
\[
\hat k^2=k\cdot\hat k=\frac{(k\cdot q)^2}{Q^2}.
\]
Hence
\[
-g_{\mu\nu}W^{\mu\nu}=3F_1-\frac{F_2}{2x},\qquad
k_\mu k_\nu W^{\mu\nu}=\frac{Q^2}{4x^2}\Big(\frac{F_2}{2x}-F_1\Big).
\]
The second equation gives \(F_1=F_2/2x-(4x^2/Q^2)k_\mu k_\nu W^{\mu\nu}\). Substitution in the first gives
\[
\frac{F_2}{x}=-g_{\mu\nu}W^{\mu\nu}+\frac{12x^2}{Q^2}k_\mu k_\nu W^{\mu\nu},\qquad
F_L=\frac{8x^3}{Q^2}k_\mu k_\nu W^{\mu\nu}.
\]

For a massless fermion target of momentum \(k\), the spin-averaged tensor is \(\frac12\mathrm{Tr}[(\not k+\not q)\gamma^\mu\not k\gamma^\nu]\). Contraction with \(k_\mu k_\nu\) vanishes because \(\not k\not k=0\); contraction with \(-g_{\mu\nu}\) gives \(4k\cdot q\). The one-body phase space is \(2\pi\delta((k+q)^2)=2\pi\delta(2k\cdot q(1-x))\), so
\[
\frac{F_2}{x}=\frac{1}{4\pi}\,4k\cdot q\,\frac{2\pi\,\delta(1-x)}{2k\cdot q}=\delta(1-x).
\]
Thus a free massless fermion of unit charge contributes to \(F_2/x\) a peak of unit strength at \(x=1\); for any other charge the strength is the square of that charge.

## (c) The amplitude

**Question.** Simplify the amplitude with the Dirac equation, and verify that both currents are conserved.

**Answer.** Put \(a=2k\cdot p\), \(b=2k\cdot p'\). The propagator denominators are \((p-k)^2-m^2=-a\) and \((k-p')^2-m^2=-b\). Up to a phase, \(A^\mu=e\,\epsilon_\alpha\bar u(p)\Gamma^{\mu\alpha}v(p')\), with
\[
\Gamma^{\mu\alpha}=\gamma^\alpha\frac{\not p-\not k+m}{-a}\gamma^\mu+\gamma^\mu\frac{\not k-\not p'+m}{-b}\gamma^\alpha .
\]
For the probe, \(\not q=\not p+\not p'-\not k\). Acting on \(v\), it becomes \(\not p-\not k-m\), so the first term gives \(\gamma^\alpha\). To the right of \(\bar u\), it becomes \(-(\not k-\not p'-m)\), so the second gives \(-\gamma^\alpha\). Their sum is zero.

Next use \(\bar u\gamma^\alpha(\not p+m)=2p^\alpha\bar u\) and \((-\not p'+m)\gamma^\alpha v=-2p'^\alpha v\). Then \(\Gamma^{\mu\alpha}=-V^{\mu\alpha}\) between the spinors, where
\[
V^{\mu\alpha}=2J^\alpha\gamma^\mu-\frac{\gamma^\alpha\not k\gamma^\mu}{a}+\frac{\gamma^\mu\not k\gamma^\alpha}{b},\qquad J=\frac pa-\frac{p'}b .
\]
Here \(k\cdot J=\frac12-\frac12=0\). Together with \(\not k\not k=0\), this gives \(k_\alpha V^{\mu\alpha}=0\), so the sum over real-photon polarizations may be replaced by \(-g_{\alpha\beta}\).

With \(2p\cdot p'=W^2-2m^2\),
\[
J^2=\frac{m^2}{a^2}+\frac{m^2}{b^2}-\frac{W^2-2m^2}{ab}
=\frac{m^2(a+b)^2}{a^2b^2}-\frac{W^2}{ab}.
\]

## (d) The traces

**Question.** Let \(H^{\mu\nu}=e^{-2}\sum A^\mu A^{\nu*}\), summed over spins and target polarizations. Find \(X=-g_{\mu\nu}H^{\mu\nu}\) and \(Y=k_\mu k_\nu H^{\mu\nu}\).

**Answer.** The two minus signs from the photon indices cancel:
\[
X=\mathrm{Tr}[(\not p+m)V^{\mu\alpha}(\not p'-m)\bar V_{\mu\alpha}],
\]
where \(\bar V\) has the gamma matrices in reverse order. Number the terms of \(V\) 1, 2, 3. Use \(\gamma^\mu(\not p'-m)\gamma_\mu=-2\not p'-4m\).

The square of term 1 is
\[
X_{11}=4J^2(-8p\cdot p'-16m^2)=-16J^2(W^2+2m^2).
\]
For term 2, \(\not k(-2\not p'-4m)\not k=-2b\not k\), and \(\gamma^\alpha(-2b\not k)\gamma_\alpha=4b\not k\). The remaining trace is \(4b\,(4p\cdot k)=8ab\), so \(X_{22}=8ab/a^2=8b/a\). Term 3 has the same trace divided by \(b^2\), so \(X_{33}=8a/b\).

The interference of 1 and 2, counted twice, is
\[
\begin{aligned}
X_{12}&=-\frac4a\mathrm{Tr}[(\not p+m)(-2\not p'-4m)\not k\not J]\\
&=\frac{32}{a}\Big[-\frac a2p'\!\cdot J+\frac b2p\cdot J\Big]
=16\Big(\frac ba\,p\cdot J-p'\!\cdot J\Big),
\end{aligned}
\]
because terms with \(k\cdot J\) vanish. Similarly,
\[
\begin{aligned}
X_{13}&=\frac4b\mathrm{Tr}[(-2\not p+4m)(\not p'-m)\not J\not k]\\
&=-\frac{32}{b}\Big[-\frac b2p\cdot J+\frac a2p'\!\cdot J\Big]
=16\Big(p\cdot J-\frac ab\,p'\!\cdot J\Big).
\end{aligned}
\]
Their sum is \(16(a+b)(p\cdot J/a-p'\!\cdot J/b)=16(a+b)J^2\).

In the interference of 2 and 3, the \(\not p'\) part contains \(\gamma^\alpha\not k\gamma^\mu\not p'\gamma_\alpha=-2\not p'\gamma^\mu\not k\), followed by \(\not k\). The mass part contains \(\gamma^\alpha\not k\gamma^\mu\gamma_\alpha=4k^\mu\), which also leads to \(\not k\not k\). Both vanish.

Since \(a+b=2k\cdot(k+q)=W^2+Q^2\), addition gives
\[
X=8\Big[\frac ab+\frac ba+2(Q^2-2m^2)J^2\Big].
\]

For \(Y\), replacing \(\gamma^\mu\) by \(\not k\) leaves \(2J^\alpha\not k\). Therefore
\[
Y=-4J^2\mathrm{Tr}[(\not p+m)\not k(\not p'-m)\not k]
=-32J^2(p\cdot k)(p'\!\cdot k)=-8abJ^2 .
\]

## (e) Integration at any lepton mass

**Question.** Find \(F_2\) and \(F_L\) above threshold without neglecting \(m\).

**Answer.** In the pair rest frame each lepton has energy \(W/2\) and speed \(\beta=\sqrt{1-4m^2/W^2}\). Let \(c\) be the cosine of the angle between \(\mathbf p\) and \(\mathbf k\). Integrating the delta functions and the azimuth gives \(d\Phi_2=\beta\,d\Omega/(32\pi^2)\to\beta\,dc/(16\pi)\). The target energy is \((W^2+Q^2)/2W\), and \(W^2+Q^2=Q^2/x\), so
\[
a,b=\frac{Q^2}{2x}(1\mp\beta c),\qquad ab=\frac{Q^4}{4x^2}D,\qquad D=1-\beta^2c^2 .
\]
The prefactor is \((1/4\pi)(1/2)(4\pi\alpha)(\beta/16\pi)=\alpha\beta/32\pi\):
\[
\frac{F_2}{x}=\frac{\alpha\beta}{32\pi}\int_{-1}^1dc\Big[X+\frac{12x^2}{Q^2}Y\Big].
\]

Define \(L=\ln[(1+\beta)/(1-\beta)]\) and \(r=m^2/Q^2\). Partial fractions give \(\int dc/D=L/\beta\). The derivative of \(c/D\) is \(2/D^2-1/D\), hence
\[
\int_{-1}^1\frac{dc}{D^2}=\frac1{1-\beta^2}+\frac{L}{2\beta}=\frac{W^2}{4m^2}+\frac L{2\beta}.
\]
Also \(a/b+b/a=(a+b)^2/ab-2=4/D-2\). Thus
\[
\int dc\Big(\frac ab+\frac ba\Big)=\frac{4L}\beta-4,
\]
\[
Q^2\!\int dc\,J^2=4x(1-x)\Big(1-\frac L\beta\Big)+8x^2r\frac L\beta .
\]
The second line uses \(J^2=(4x^2/Q^4)(4m^2/D^2-W^2/D)\). Finally \(Y=8(W^2-4m^2/D)\), so
\[
\frac{12x^2}{Q^2}\int dc\,Y=8\Big[24x(1-x)-48x^2r\frac L\beta\Big].
\]
Insert these integrals:
\[
\begin{aligned}
\frac{F_2}{x}=\frac{\alpha\beta}{4\pi}\Big\{&\frac{4L}\beta-4+2(1-2r)\Big[4x(1-x)\Big(1-\frac L\beta\Big)+8x^2r\frac L\beta\Big]\\
&+24x(1-x)-48x^2r\frac L\beta\Big\}.
\end{aligned}
\]
The coefficient of \(L\), after the factor \(\beta/4\) is included, is
\[
1-2x(1-x)(1-2r)+4x^2r(1-2r)-12x^2r .
\]
Writing \(P(x)=x^2+(1-x)^2=1-2x(1-x)\), we obtain
\[
\begin{aligned}
\frac{F_2}{x}=\frac\alpha\pi\Big\{&L\,[P+4x(1-3x)r-8x^2r^2]\\
&+\beta\,[8x(1-x)-1-4x(1-x)r]\Big\}.
\end{aligned}
\]
The longitudinal projection gives
\[
\frac{F_L}{x}=\frac{8x^2}{Q^2}\frac{\alpha\beta}{32\pi}\int dc\,Y
=\frac\alpha\pi[4x(1-x)\beta-8x^2rL].
\]

## (f) The high-energy limit

**Question.** Take \(W^2\gg m^2\), find the first correction, and say where the limit fails.

**Answer.** Put \(\varepsilon=m^2/W^2\). Then \(xr=(1-x)\varepsilon\), so every explicit mass term is small when \(\varepsilon\) is small. Also
\[
\beta=1-2\varepsilon+O(\varepsilon^2),
\]
\[
L=2\ln(1+\beta)-\ln(4\varepsilon)=\ln\frac1\varepsilon-2\varepsilon+O(\varepsilon^2).
\]
Therefore
\[
\boxed{F_2=\frac\alpha\pi x\Big\{[x^2+(1-x)^2]\ln\frac{W^2}{m^2}+8x(1-x)-1\Big\}}
\]
where the \(x\) before the brace is the Bjorken variable.

At order \(\varepsilon\), the brace gains
\[
4(1-x)(1-3x)\ln\frac1\varepsilon-2P-2[8x(1-x)-1]-4(1-x)^2 .
\]
The last three terms combine to \(-4-4x+8x^2=-4(1-x)(1+2x)\). The correction is
\[
4(1-x)\frac{m^2}{W^2}\Big[(1-3x)\ln\frac{W^2}{m^2}-(1+2x)\Big].
\]

The condition is \(W^2\gg m^2\); \(Q^2\gg m^2\) is not separately required. For \(Q^2=m^2\) and \(W^2=10^6m^2\), the limit gives \(F_2/x=12.81549\) in units of \(\alpha/\pi\). Numerical integration of the squared amplitude gives 12.81554.

At fixed \(Q^2\), the formula fails as \(x\to1\), because \(W^2\) then falls to the threshold \(4m^2\). There \(\beta=L=0\) and the massive result vanishes, whereas the limiting formula does not.

The longitudinal part tends to \(F_L/x=(\alpha/\pi)4x(1-x)\), without a large logarithm. Subtraction gives \(2F_1=(\alpha/\pi)[P\ln(W^2/m^2)+4x(1-x)-1]\).

## (g) Origin of the logarithm

**Question.** Find the distribution in transverse momentum \(p_T\) relative to \(\mathbf k\), and recover the result of (f) from it.

**Answer.** We have \(p_T^2=(W^2/4)\beta^2(1-c^2)\), hence \(D=4(p_T^2+m^2)/W^2\) and \(|d\ln p_T^2|=2|c|\,dc/(1-c^2)\). The integrand is even in \(c\), so the two hemispheres contribute equally. For \(p_T^2,m^2\ll W^2\), the terms in \(X\) that grow as \(1/D\) or faster dominate:
\[
\frac{d(F_2/x)}{d\ln p_T^2}\simeq\frac\alpha\pi\frac{p_T^2}{p_T^2+m^2}\Big[P+\frac{2x(1-x)m^2}{p_T^2+m^2}\Big].
\]
For \(m^2\ll p_T^2\ll W^2\) this is the constant \((\alpha/\pi)P\): equal intervals of \(\ln p_T^2\) contribute equally. The mass stops the growth at small angle, and kinematics stops it at \(p_T\sim W/2\).

Choose \(\Lambda\) with \(m\ll\Lambda\ll W\). The region below \(\Lambda\) gives, in units of \(\alpha/\pi\), \(P\ln(\Lambda^2/m^2)+2x(1-x)\). Above \(\Lambda\) the mass can be dropped, and the angular integrand is \(P/(1-c^2)+3x(1-x)-\frac12\). With end points \(\pm c_0\), \(c_0\simeq1-2\Lambda^2/W^2\), it gives
\[
P\ln\frac{W^2}{\Lambda^2}+6x(1-x)-1 .
\]
The sum is the brace in (f). Part of the constant, \(2x(1-x)\), therefore comes from the mass term at \(p_T\sim m\), and would be lost if the massless spectrum were simply cut off at \(p_T=m\).

For \(x=0.3\) and \(m^2/W^2=10^{-6}\), the squared amplitude gives these densities in units of \(\alpha/\pi\):

| \(p_T^2/W^2\) | density |
|---|---|
| \(10^{-6}\) | 0.395 |
| \(10^{-4}\) | 0.579 |
| \(10^{-3}\) | 0.582 |
| \(10^{-1}\) | 0.816 |

The plateau value is \(P=0.58\). At \(p_T=m\) the formula gives \(\frac12(0.58+0.21)=0.395\). The rise in the last row comes mainly from the factor \(1/|c|\) in the change of variable: there the mass is negligible, \(1-c^2=4p_T^2/W^2=0.4\), and the density is the angular integrand times \((1-c^2)/|c|\), namely \([0.58+0.4(0.63-0.5)]/\sqrt{0.6}=0.632/\sqrt{0.6}=0.816\).

## (h) Muon pairs

**Question.** Evaluate \(F_2\) for muons at \(Q^2=10\ \mathrm{GeV}^2\), \(x=0.3\), with \(m=0.105658\ \mathrm{GeV}\) and \(\alpha=0.00729735\). Assess the neglect of the mass.

**Answer.** First,
\[
W^2=10\times\frac{0.7}{0.3}=23.333\ \mathrm{GeV}^2,\qquad
\ln\frac{W^2}{m^2}=\ln2090.1=7.6450 .
\]
The brace is
\[
0.58\times7.6450+8(0.3)(0.7)-1=4.4341+0.6800=5.1141,
\]
and hence
\[
F_2=(2.32282\times10^{-3})(0.3)(5.1141)=3.564\times10^{-3}.
\]
The massive formula gives a brace of 5.1130 and \(F_2=3.563\times10^{-3}\). The limit is high by 0.022% relative to the massive result. The correction in (f) is \(-0.0011\), which accounts for the difference. It is small for two reasons: \(m^2/W^2\) is only \(1/2090\), and the factor \(1-3x=0.1\) nearly removes the logarithm, so that the bracket \((1-3x)\ln(W^2/m^2)-(1+2x)\) is \(-0.84\). At this \(Q^2\) the bracket changes sign near \(x\approx0.27\). At \(x=0.5\) the limit is already about 0.3% above the massive result.

At the same \(Q^2\):

| \(x\) | \(W^2\) (GeV²) | \(F_2/\alpha\), limit | \(F_2/\alpha\), massive |
|---|---|---|---|
| 0.10 | 90.00 | 0.2259 | 0.2259 |
| 0.50 | 10.00 | 0.7001 | 0.6982 |
| 0.90 | 1.111 | 1.0005 | 0.9882 |
| 0.99 | 0.101 | 0.3902 | 0.3747 |

At \(x=0.99\), \(W^2\) is only about nine times \(m^2\), and the limit is 4% above the massive result. These values describe muon pairs at lowest order; other final states, radiative corrections and target virtuality are not included.

Numerical values quoted here were computed with a short program.
